\section*{Pulse area and pulse energy in a resonant absorber}

\section*{The inference}

\textbf{Q:} I send a weak 0.5 ps pulse, tuned to an exciton line, through a stack of quantum wells with peak optical depth $D=10$. The area theorem says that the pulse area falls by $e^{-D/2}=0.0067$. Energy goes as the square of the field, so the transmitted energy must be $e^{-D}=4.5\times10^{-5}$ of the input. The pulse is gone, is it not?

\textbf{A:} Your area is right. The second step has a hidden premise. Let $\Omega(t)$ be the field envelope in Rabi-frequency units, and define
\begin{equation}
\theta=\int\Omega\,dt,\qquad W=\int\Omega^2\,dt ,
\end{equation}
where $W$ is proportional to the energy. If the pulse only shrinks, $\Omega=a f(t)$ with $f$ fixed, then $\theta\propto a$ and $W\propto a^2$, and your conclusion follows. If the shape changes, $\theta$ does not determine $W$. A positive lobe followed by a negative one can have no area and plenty of energy.

\textbf{Q:} It can, but does an absorber make such a pulse? Start from the equations.

\textbf{A:} Take a single Lorentzian line, a carrier at its centre, a real envelope and $\int|\Omega|\,dt\ll1$, so that the response is linear. (A small $|\theta|$ alone would not ensure this, since strong lobes of opposite sign can cancel in $\theta$.) Keep the forward wave and measure $t$ in the frame moving with the background group velocity. Let $v$ be the scaled polarization, $T_2$ its coherence time and $\zeta=z/L$ the fractional depth. Then
\begin{equation}
\frac{\partial v}{\partial t}=-\frac{v}{T_2}+\Omega,\qquad
\frac{\partial\Omega}{\partial\zeta}=-\frac{D}{2T_2}\,v. \label{mb}
\end{equation}
The coupling constant is fixed by steady light: there $v=T_2\Omega$, so $\partial\Omega/\partial\zeta=-(D/2)\Omega$, and the intensity falls as $e^{-D}$, which defines $D$.

For a pulse, integrate the first equation over all time. Since $v$ vanishes at both ends, $0=-\int v\,dt/T_2+\theta$, or $\int v\,dt=T_2\theta$. Integrating the second then gives
\begin{equation}
\frac{d\theta}{d\zeta}=-\frac D2\,\theta,\qquad \theta(L)=\theta_0e^{-D/2}. \label{area}
\end{equation}
This holds for any pulse duration. For the energy, multiply the second equation by $2\Omega$ and integrate:
\begin{align}
\frac{dW}{d\zeta}&=-\frac{D}{T_2}\int v\,\Omega\,dt
=-\frac{D}{T_2}\int v\left(\frac{\partial v}{\partial t}+\frac{v}{T_2}\right)dt\nonumber\\
&=-\frac{D}{T_2^2}\int v^2\,dt, \label{loss}
\end{align}
because $\int v\,\partial_t v\,dt=[v^2/2]=0$. In this model energy is lost through dephasing of the polarization. Energy that the polarization returns to the field before it dephases is not lost. Nothing in \eqref{loss} makes $W$ proportional to $\theta^2$.

\section*{One frequency against all of them}

\textbf{Q:} Then what does fix the energy?

\textbf{A:} The whole spectrum. Define $\tilde\Omega(\Delta)=\int\Omega\,e^{i\Delta t}dt$, with $\Delta$ the detuning from line centre. Integration by parts turns $\partial_t v$ into $-i\Delta\tilde v$, so $\tilde v=T_2\tilde\Omega/(1-i\Delta T_2)$. Inserting this in \eqref{mb} and integrating over depth,
\begin{equation}
\tilde\Omega(\Delta,L)=\tilde\Omega(\Delta,0)\exp\left[-\frac{D/2}{1-i\Delta T_2}\right]. \label{filter}
\end{equation}
The area is $\tilde\Omega(0)$, a single component, and it sits where absorption is strongest. The energy is $W=\int|\tilde\Omega|^2d\Delta/2\pi$. The real part of $1/(1-ix)$ is $1/(1+x^2)$, so the energy of each component is multiplied by $\exp[-D/(1+\Delta^2T_2^2)]$.

For a Gaussian input $\Omega\propto e^{-t^2/2s^2}$ the power spectrum is proportional to $e^{-\Delta^2s^2}$. Normalizing it gives the energy transmission
\begin{equation}
T=\frac{s}{\sqrt\pi}\int_{-\infty}^{\infty}e^{-\Delta^2s^2}
\exp\left[-\frac{D}{1+\Delta^2T_2^2}\right]d\Delta. \label{T}
\end{equation}
A pulse with $s\ll T_2$ has a spectrum much wider than the line, and unless $D$ is very large most of it passes beside the absorption.

\textbf{Q:} Put my stack in.

\textbf{A:} I take 40 identical wells at 800 nm, a homogeneous full width of 0.40 meV, hence a half width $\hbar\gamma=0.20$ meV, and a radiative amplitude rate $\hbar\Gamma=0.025$ meV per well. Then $T_2=\hbar/(0.20\ \mathrm{meV})=3.29$ ps. To first order in $\Gamma/\gamma$ one well multiplies the resonant field by $1-\Gamma/\gamma$, and $N$ wells by about $e^{-N\Gamma/\gamma}$. Setting this equal to $e^{-D/2}$,
\begin{equation}
D=\frac{2N\Gamma}{\gamma}=\frac{2\times40\times0.025}{0.20}=10 .
\end{equation}
Your 0.5 ps is the full width at half maximum of the intensity $e^{-t^2/s^2}$, so $s=0.5/(2\sqrt{\ln2})=0.300$ ps. With the pulse and the wells held fixed and the number of wells varied, \eqref{area} and \eqref{T} give:

\begin{center}
\begin{tabular}{ccccc}
wells & $D$ & area factor & $e^{-D}$ & energy factor\\ \hline
4 & 1 & 0.607 & 0.368 & 0.886\\
12 & 3 & 0.223 & 0.050 & 0.760\\
20 & 5 & 0.082 & 0.0067 & 0.686\\
40 & 10 & 0.0067 & $4.5\times10^{-5}$ & 0.575
\end{tabular}
\end{center}

Your estimate for 40 wells is too small by a factor of about $1.3\times10^4$. Direct integration of \eqref{mb} in time, with 200 depth slices and 0.02 ps steps, also gives 0.575; doubling both step sizes moves it by $5\times10^{-6}$ of the input energy. The dephasing loss \eqref{loss}, summed over depth in the same integration, is 0.425 of the input, which accounts for the rest.

\section*{The shape that comes out}

\textbf{Q:} So what does the transmitted pulse look like?

\textbf{A:} Find the response to a very short kick. Put $b=D/2T_2$ and $p=-i\Delta$. The filter in \eqref{filter} is $\exp[-b/(p+1/T_2)]$. Expand the exponential and use the fact that $(p+1/T_2)^{-n}$ is the transform of $t^{n-1}e^{-t/T_2}/(n-1)!$ for $t>0$. With $n=m+1$, the response is $\delta(t)-k(t)$, where
\begin{align}
k(t)&=b\,e^{-t/T_2}\sum_{m=0}^{\infty}\frac{(-bt)^m}{m!\,(m+1)!}\nonumber\\
&=b\,e^{-t/T_2}\,\frac{J_1(2\sqrt{bt})}{\sqrt{bt}},\qquad t>0. \label{kernel}
\end{align}
The last step is the power series of the Bessel function $J_1$. The kick passes through, followed by a field of opposite sign radiated by the polarization it leaves behind. That field drives wells further on, so the tail changes sign again wherever $J_1$ vanishes, at $t_j=j^2/4b$ with $j$ a zero of $J_1$.

Here $b=10/(2\times3.29)=1.52$ ps$^{-1}$, and the first two such times are 2.42 and 8.10 ps. The computed output changes sign at 0.28, 2.48 and 8.14 ps. The first change has no Bessel counterpart: it is where the radiated field overtakes the trailing edge of the Gaussian.

\textbf{Q:} And why are the other two slightly late?

\textbf{A:} Because the pulse has a width. Once the input has passed, smoothing $k$ with a narrow Gaussian replaces it by $k+(s^2/2)k''$ to leading order, which moves a zero by $-(s^2/2)k''/k'$. Write $k=b\,e^{-t/T_2}f(x)$ with $x=bt$. The series in \eqref{kernel} satisfies $xf''+2f'+f=0$, so at a zero $f''/f'=-2/x$. Differentiating $k$ twice there gives $k''/k'=bf''/f'-2/T_2=-2/t_j-2/T_2$, and
\begin{equation}
\delta t_j\simeq s^2\left(\frac1{t_j}+\frac1{T_2}\right).
\end{equation}
This is 0.065 ps for the first zero and 0.039 ps for the second, as found.

The positive parts of the output have total area $0.632\,\theta_0$ and the negative parts $-0.626\,\theta_0$. Their sum is $0.0067\,\theta_0$, your area-theorem value. The areas cancel, but the squares add: 49\% of the transmitted energy arrives after the first sign change. The name ``zero-area pulse'' describes a limit, since at finite $D$ a small area remains.

\textbf{Q:} Could the pulse have kept its energy without changing sign, by becoming tall and thin?

\textbf{A:} Not with this input. A Gaussian has a positive spectrum, and \eqref{filter} reduces the modulus of every component, so
\begin{equation}
|\Omega(t,L)|\le\int|\tilde\Omega(\Delta,0)|\frac{d\Delta}{2\pi}=\Omega_{\rm pk},
\end{equation}
the input peak. If the output had one sign, then $W\le\Omega_{\rm pk}\int\Omega\,dt=\Omega_{\rm pk}\theta_0e^{-D/2}$. The input has $\theta_0=\sqrt{2\pi}\,s\,\Omega_{\rm pk}$ and $W_0=\sqrt\pi\,s\,\Omega_{\rm pk}^2$, hence
\begin{equation}
\frac{W}{W_0}\le\sqrt2\,e^{-D/2}\qquad\text{(output of one sign)}. \label{bound}
\end{equation}
At $D=10$ the right side is 0.0095, while the energy factor is 0.575. The output must change sign.

For this pulse and line width, the energy exceeds the bound at all depths above $D=0.92$. It stays above because $-d\ln T/dD$ is an average of $1/(1+\Delta^2T_2^2)$ whose weights shift towards large detuning as $D$ grows. It therefore decreases from a starting value of at most $\sqrt\pi\,s/T_2=0.16$, whereas the bound falls at the rate $1/2$. The condition is sufficient, not necessary: for a short pulse the tail $-\theta_0k(t)$ starts out negative at smaller $D$ too.

So the lobes and the surviving energy have a common origin. The line removes a narrow band around $\Delta=0$ and transmits most of the rest; in time, that is a pulse with alternating lobes. The phase shifts that accompany the absorption place these lobes behind the main peak instead of symmetrically on both sides of it.

\section*{How the energy does decay}

\textbf{Q:} Is there a simple law to replace $e^{-D}$?

\textbf{A:} For short pulses, yes. Suppose first that the removed band is narrow compared with $1/s$. Then the Gaussian in the loss integral can be set to one, and with $x=\Delta T_2$
\begin{equation}
1-T\simeq\frac{s}{\sqrt\pi\,T_2}A(D),\qquad
A=\int_{-\infty}^{\infty}\left[1-e^{-D/(1+x^2)}\right]dx .
\end{equation}
Differentiate with respect to $D$ and put $x=\tan\psi$:
\begin{equation}
\frac{dA}{dD}=\int_{-\pi/2}^{\pi/2}e^{-D\cos^2\psi}d\psi=\pi e^{-D/2}I_0(D/2),
\end{equation}
using $\cos^2\psi=(1+\cos2\psi)/2$ and the integral form of the modified Bessel function $I_0$. Since $A(0)=0$ and $I_1'(u)=I_0(u)-I_1(u)/u$, the integral is
\begin{equation}
A=\pi D\,e^{-D/2}\left[I_0(D/2)+I_1(D/2)\right]\;\to\;2\sqrt{\pi D}\quad(D\gg1).
\end{equation}
The loss then grows as $2s\sqrt D/T_2$. The square root appears because the centre of the line is already black, and added depth only widens the black band, whose half width is about $\sqrt D/T_2$.

For your stack the Bessel form gives a loss of 0.562 and the square root 0.577, against the full 0.425. The Bessel form is 32\% above the full loss. Little of this excess arises in the black band itself: out to $|\Delta|=\sqrt D/T_2$ the Gaussian power spectrum falls by only 8\%, which accounts for about a twentieth of it. The rest comes from the wings of the line beyond the band. There the absorption falls off only as $D/(\Delta T_2)^2$, and the Bessel form counts it as if the pulse spectrum were flat. About three fifths of the excess comes from detunings where the power spectrum is below $1/e$ of its peak.

\textbf{Q:} A loss growing as $\sqrt D$ would eventually exceed one.

\textbf{A:} By then the approximation has failed. Keep the Gaussian and use $1/(1+x^2)<1/x^2$ instead. With $a=s/T_2$, \eqref{T} gives
\begin{equation}
T>\frac{2a}{\sqrt\pi}J(c),\qquad J(c)=\int_0^\infty e^{-a^2x^2-c^2/x^2}dx,\qquad c=\sqrt D .
\end{equation}
Now $dJ/dc=-2c\int_0^\infty x^{-2}e^{-a^2x^2-c^2/x^2}dx$. The substitution $x=c/(ay)$ exchanges the two terms of the exponent and turns $x^{-2}dx$ into $(a/c)\,dy$, limits included, so $dJ/dc=-2aJ$. With $J(0)=\sqrt\pi/2a$,
\begin{equation}
T>e^{-2s\sqrt D/T_2}. \label{stretched}
\end{equation}
At $D=10$ this is $e^{-0.577}=0.56$, just below the computed 0.575. It is a useful estimate when $s\ll T_2$ and the surviving light lies well outside the line width. The energy does decay with depth, but with $\sqrt D$ in the exponent.

\textbf{Q:} When would my original rule have been right?

\textbf{A:} When the spectrum fits well inside the line. Then $\Delta T_2\ll1$ for all components that matter, $1/(1+\Delta^2T_2^2)\simeq1-\Delta^2T_2^2$, and \eqref{T} becomes a Gaussian integral:
\begin{equation}
T\simeq e^{-D}\frac{s}{\sqrt\pi}\int e^{-\Delta^2(s^2-DT_2^2)}d\Delta
=\frac{e^{-D}}{\sqrt{1-DT_2^2/s^2}} .
\end{equation}
The condition is $s\gg\sqrt D\,T_2$, which is 10.4 ps here. For $D>1$ it is stricter than $s\gg T_2$, because depth favours the less absorbed wings; for $D<1$ the expansion itself still needs $s\gg T_2$. A 100 ps pulse has $s=60$ ps, and both this formula and the full integral give $4.61\times10^{-5}$, within 2\% of $e^{-D}$.

This matters for measurement. If you put a power meter behind the stack and took $-\ln T$ as the optical depth, the 0.5 ps pulse would give $-\ln0.575=0.55$ instead of 10.

\section*{A real stack}

\textbf{Q:} Real wells are not identical Lorentzian absorbers. Does the contrast survive?

\textbf{A:} My parameters are rough values for a cooled III--V stack, not those of a particular sample. Of the low-temperature simplifications I tested, the one that matters most for the area is that all excitons share one energy. A smooth Gaussian spread of 0.5 meV full width, the same in every well and at fixed total absorption strength, raises the area factor from 0.0067 to 0.041 and lowers the energy factor to 0.541. The squared area is then 0.0017, still far below the energy. A stack of many wells can be broader still: a spread of 1 meV gives 0.12 and 0.47, and one of 3 meV gives 0.42 and 0.36, where the squared area, 0.17, is only about a factor of two below the energy. Treating the wells as discrete scatterers 25 nm apart in a background of index 3.6 gives 0.0072 and 0.574, with 0.15\% of the energy reflected. Here 0.20 meV is taken as the non-radiative half width; if it already includes $\hbar\Gamma$, the values are 0.0037 and 0.593. The agreement also requires a period away from the Bragg value: at 111 nm, half a wavelength in the medium, the factors are 0.17 and 0.43, 40\% is reflected, and the forward-wave model fails. A light-hole line 10 meV higher, with a third of the strength, leaves 0.0067 and 0.574. Surfaces and substrate are left out; a GaAs substrate absorbs strongly at 800 nm, even when cold, and would have to be removed before the transmitted pulse could be measured.

For this pulse and this stack, cooling is essential. If the width grows to 6 meV, a rough room-temperature value, at fixed strength, the peak depth drops to $10\times0.4/6=0.67$ and $T_2$ to 0.22 ps, shorter than $s$. The energy factor is 0.58 and $e^{-D}$ is 0.51, so the large contrast has gone. That 0.58 is close to the cold value for these numbers; this is a coincidence, since at an intermediate width of 2 meV the factor is 0.42. Continuum absorption, omitted here, would lower it.

\textbf{Q:} And how weak is weak?

\textbf{A:} Take 1 nJ/cm$^2$ inside the stack. The energy absorbed in the first well then leaves about $1.4\times10^8$ excitons per cm$^2$ there. With a rough exciton radius of 10 nm they cover a fraction $4.3\times10^{-4}$ of the well. Equating this to the excited fraction $\theta_0^2/4$ of a two-level system, which neglects dephasing during the pulse, gives $\theta_0\simeq0.042$ rad. A nonlinear two-level calculation with that input area leaves the energy factor at 0.575 and the area factor at 0.0067. It omits the Coulomb interaction between excitons, so it is an estimate of saturation alone. The peak optical field is $6\times10^{-4}$ MV/cm, about 6\% of the rough ionizing scale of 0.01 MV/cm obtained from a 10 meV binding energy across 10 nm. That scale refers to a static field, so it is only a point of comparison, not a threshold for the optical field.

\textbf{Q:} So at low temperature my area was right, and more than half the energy is still there.

\textbf{A:} Yes, for this pulse and a line as narrow as this one: the energy survives in lobes whose areas nearly cancel. The area value holds for identical wells away from Bragg spacing and is larger if their energies are spread. Spreads of 1 to 3 meV bring the energy below one half and shrink the contrast. The remaining figures are in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
Wavelength 800 nm; wells 40
Well period 25 nm; background index 3.6
Homogeneous full width 0.40 meV
Radiative amplitude rate 0.025 meV per well
T2 3.291 ps; optical depth D 10.00; b 1.519 1/ps
Pulse intensity FWHM 0.50 ps; s 0.3003 ps
Wells, D, area factor, exp(-D), true energy factor:
   4  1.00 0.60653 3.679e-01 0.8855
  12  3.00 0.22313 4.979e-02 0.7595
  20  5.00 0.08208 6.738e-03 0.6863
  40 10.00 0.00674 4.540e-05 0.5750
Time-domain area factor 0.006736
Time-domain energy factor 0.57498
Energy lost to dephasing / input 0.42504
Mesh shift: energy 5.2e-06, area 5.3e-06
First sign changes (ps): 0.283, 2.481, 8.138
Bessel-zero times (ps): 2.416, 8.099
Positive lobe area / input area 0.63244
Negative lobe area / input area -0.62570
Output energy after first sign change 49.39 %
Output peak field / input peak 0.6040
One-sign energy bound 0.00953
Bound forces sign change above D = 0.920
Energy loss: full 0.4250
Energy loss: short-pulse law 0.5620
Energy loss: square-root law 0.5771
Long pulse FWHM 100 ps; s 60.06 ps
Long-pulse energy 4.6094e-05; formula 4.6097e-05
Neglected effects: area factor, energy factor
  Discrete wells 0.00724, 0.5744
  Reflected energy fraction 0.00155
  Inhomogeneous FWHM 0.50 meV:
    0.04139, 0.5412
  Light hole at +10 meV, strength 0.333:
    0.00673, 0.5741
  Room width 6.0 meV: D 0.667, T2 0.219 ps
    0.7165, 0.5765; exp(-D) 0.5134
  Saturation at fluence 1.0 nJ/cm2:
    0.00672, 0.57498
    First-well density 1.378e+08 1/cm2
    Exciton radius 10 nm; filled 4.33e-04
    Estimated input area 0.0416 rad
  Peak optical field 6.27e-04 MV/cm
  Binding 10 meV; ionizing field 1.00e-02 MV/cm
\end{verbatim}
